\section*{How Self-Interstitial Supersaturation Mobilises Substitutional Gold in Silicon, part 1}

(Sections cited here and not found follow in the second part.)

\section{The balance between the two forms of gold}

A silicon wafer contaminated with a little gold is heated so that the gold can migrate to a layer on one face and be held there. At any moment most of the gold cannot move. It sits on lattice sites, replacing silicon atoms, and in that position it hardly moves. A small minority sits between the lattice sites and diffuses fast. Only this mobile minority can carry gold to the layer, so the speed of the cleaning depends on how the gold is divided between the two forms. Some surface treatments, such as phosphorus diffusion at high concentration, also inject silicon self-interstitials into the wafer. The question is how this injection changes the division of gold between its two forms, and by how much it speeds up the removal.

Write $\mathrm{Au_i}$ for interstitial gold, $\mathrm{Au_s}$ for substitutional gold and $\mathrm I$ for a silicon self-interstitial. The kick-out reaction is
\begin{equation}
\mathrm{Au_i}\;\rightleftharpoons\;\mathrm{Au_s}+\mathrm I .
\label{kick}
\end{equation}
Read to the right, an interstitial gold atom pushes a silicon atom off its site and takes its place. Read to the left, a self-interstitial returns to a lattice site by ejecting the gold atom there. The second direction mobilises gold, and it needs a self-interstitial for each atom released.

Let $C_i$, $C_s$ and $C_I$ be the concentrations of the three species. They are taken to be dilute, so that they neither interact nor compete for sites, and the temperature $T$, the Fermi level and the charge states are held fixed. The chemical potential of a dilute species follows from counting. If $n$ defects, each of free energy $g$, are spread over $N$ sites, the free energy is
\begin{equation}
F=ng-kT\ln\frac{N!}{n!\,(N-n)!}.
\end{equation}
With Stirling's formula $\ln n!\simeq n\ln n-n$, the derivative of the logarithm with respect to $n$ is $-\ln n+\ln(N-n)$, and therefore
\begin{equation}
\mu=\frac{\partial F}{\partial n}=g+kT\ln\frac{n}{N-n}\simeq g+kT\ln\frac{n}{N}
\qquad(n\ll N).
\label{mu}
\end{equation}
Dividing $n$ and $N$ by the volume turns $n/N$ into $C/N_x$, where $N_x$ is the density of sites open to species $x$.

One step of \eqref{kick} to the right removes one $\mathrm{Au_i}$ and creates one $\mathrm{Au_s}$ and one $\mathrm I$. It changes the free energy by $\mu_s+\mu_I-\mu_i$. When the reaction is balanced, a step in either direction costs nothing to first order, so that
\begin{equation}
\mu_i=\mu_s+\mu_I .
\end{equation}
Inserting \eqref{mu} for each species gives
\begin{equation}
g_i+kT\ln\frac{C_i}{N_i}=g_s+kT\ln\frac{C_s}{N_s}+g_I+kT\ln\frac{C_I}{N_I}.
\end{equation}
Collecting the logarithms on one side and exponentiating yields the law of mass action,
\begin{equation}
\frac{C_sC_I}{C_i}=K(T),\qquad
K(T)=\frac{N_sN_I}{N_i}\exp\!\left(\frac{g_i-g_s-g_I}{kT}\right).
\label{mass}
\end{equation}
The constant $K$ contains no concentration. Injecting self-interstitials leaves it unchanged; what changes is the pair of gold concentrations that satisfies the law.

In full equilibrium the self-interstitials are also balanced against the crystal itself, through surfaces and dislocations where silicon atoms can join or leave the lattice. Denote values in that state by the superscript eq, and define
\begin{equation}
S=\frac{C_I}{C_I^{\rm eq}},\qquad
R_0=\frac{C_s^{\rm eq}}{C_i^{\rm eq}} .
\end{equation}
Equation \eqref{mass} holds in full equilibrium too, which gives $K=R_0C_I^{\rm eq}$. Solving \eqref{mass} for the gold ratio and substituting this value,
\begin{equation}
\frac{C_s}{C_i}=\frac{K}{C_I}=\frac{R_0C_I^{\rm eq}}{SC_I^{\rm eq}}=\frac{R_0}{S}.
\label{ratio}
\end{equation}
A twentyfold supersaturation lowers the ratio by a factor of twenty. The state described by \eqref{ratio} with $S>1$ is a partial equilibrium: the gold is balanced against the self-interstitials present, while the self-interstitials are out of balance with the crystal. It requires kick-out to be fast compared with the processes that change $S$ and carry gold away.

The same result can be reached without naming any reaction, by counting silicon atoms. Take a region with a fixed number of lattice sites, holding $n_s$ substitutional gold atoms, $n_V$ vacancies and $n_I$ self-interstitials. Compared with the perfect crystal it contains
\begin{equation}
\Delta n_{\rm Si}=n_I-n_s-n_V
\end{equation}
extra silicon atoms, because a substitutional gold atom and a vacancy each take the place of one host atom. Let the chemical potential of silicon exceed its full-equilibrium value by $\mu$. The statistical weight of a configuration then acquires the factor $\exp(\mu\,\Delta n_{\rm Si}/kT)$. Each self-interstitial contributes $e^{\mu/kT}$, each vacancy and each substitutional gold atom contributes $e^{-\mu/kT}$, and interstitial gold contributes nothing.

For dilute defects the number of arrangements of $n$ defects on $N$ sites is nearly $N^n/n!$. The weight of having $n_I$ self-interstitials is then proportional to $z^{n_I}/n_I!$, with $z=z_0e^{\mu/kT}$ and $z_0$ independent of $\mu$. Its mean is
\begin{equation}
\langle n_I\rangle=
\frac{\sum_n n\,z^n/n!}{\sum_n z^n/n!}=\frac{z\,e^z}{e^z}=z ,
\end{equation}
so $C_I=C_I^{\rm eq}e^{\mu/kT}$ and $S=e^{\mu/kT}$. In the same way $C_V=C_V^{\rm eq}e^{-\mu/kT}=C_V^{\rm eq}/S$. For a fixed number $M$ of gold atoms the weight is proportional to $x_s^{n_s}x_i^{n_i}/(n_s!\,n_i!)$ with $n_s+n_i=M$. This is a binomial distribution in which each atom is substitutional with probability $x_s/(x_s+x_i)$, and hence
\begin{equation}
\frac{\langle n_s\rangle}{\langle n_i\rangle}=\frac{x_s}{x_i}=R_0e^{-\mu/kT}=\frac{R_0}{S}.
\end{equation}
The supersaturation acts on the gold because substitutional gold occupies a place that the surplus silicon could fill.

The dilute approximations can be tested by summing the weights directly, with the exclusion of doubly occupied sites retained. For $10^5$ lattice sites, as many interstitial sites, four gold atoms and statistical weights chosen to give $R_0=100$, the counted gold ratio is 99.99 at $S=1$ and 5.000 at $S=20$. Over the same change the mean number of self-interstitials rises from 0.500 to 9.999, and the mean number of vacancies falls from 3.000 to 0.150, as the argument requires.

Vacancies offer gold a second route between its two forms, $\mathrm{Au_i}+\mathrm V\rightleftharpoons\mathrm{Au_s}$. Its mass-action law, divided by the same law in full equilibrium, reads
\begin{equation}
\frac{C_s}{C_i}=R_0v,\qquad v=\frac{C_V}{C_V^{\rm eq}} .
\end{equation}
The two routes agree when $v=1/S$, that is, when vacancies and self-interstitials are in recombination equilibrium with $C_IC_V=C_I^{\rm eq}C_V^{\rm eq}$. If recombination is too slow for this, both laws cannot hold together. Let $\alpha$ be the rate per substitutional atom of its conversion by self-interstitials at $S=1$, and $\beta$ the rate at which it leaves its site to form a vacancy. In full equilibrium each route must balance separately, which fixes the reverse rates per interstitial atom as $\alpha R_0$ and $\beta R_0v$. A steady gold ratio requires
\begin{equation}
(\alpha R_0+\beta R_0v)\,C_i=(\alpha S+\beta)\,C_s
\quad\Longrightarrow\quad
\frac{C_s}{C_i}=R_0\,\frac{\alpha+\beta v}{\alpha S+\beta}.
\end{equation}
The fraction on the right is a weighted mean of $1/S$ and $v$, with weights $\alpha S$ and $\beta$. It reduces to $1/S$ if $v=1/S$, or if the kick-out route dominates, $\beta\ll\alpha S$ and $\beta v\ll\alpha$. One of these conditions is assumed from here on.

For removal the useful quantity is the fraction of gold that can move. With total gold $G=C_i+C_s$ and \eqref{ratio},
\begin{equation}
G=C_i\left(1+\frac{R_0}{S}\right)
\quad\Longrightarrow\quad
f\equiv\frac{C_i}{G}=\frac{1}{1+R_0/S}=\frac{S}{S+R_0}.
\label{f}
\end{equation}
At fixed total gold the gain in mobile fraction over the unsupersaturated crystal is
\begin{equation}
\frac{f(S)}{f(1)}=\frac{S}{S+R_0}\cdot\frac{1+R_0}{1}=\frac{S(1+R_0)}{S+R_0}.
\label{gain}
\end{equation}
When $1\ll R_0$ and $S\ll R_0$ this is close to $S$: nearly all the gold is still substitutional, and the small interstitial fraction grows in proportion to the supersaturation. When $S\gg R_0$ the gain approaches $1+R_0$, because all the gold is then mobile and nothing is left to convert.

Fixed total gold is essential to this conclusion. Suppose instead that the silicon touches a gold-rich phase that holds $C_i$ at its solubility value $C_i^{\rm eq}$. Equation \eqref{ratio} then gives $C_s=C_s^{\rm eq}/S$. The substitutional concentration falls, but the interstitial concentration does not rise; the gold released passes into the other phase. With $C_s^{\rm eq}=10^{16}\ \mathrm{cm^{-3}}$ and $S=20$, the substitutional solubility drops to $5\times10^{14}\ \mathrm{cm^{-3}}$.

The release of gold also consumes the supersaturation that causes it. Each step of \eqref{kick} to the left removes one $\mathrm I$ and adds one $\mathrm{Au_i}$, so in a closed region
\begin{equation}
B=C_I+C_i
\end{equation}
is conserved, as is $G$. From $C_s/C_i=K/C_I$ one has $C_i=GC_I/(C_I+K)$. Inserting this in $B$ and multiplying by $C_I+K$,
\begin{equation}
C_I(C_I+K)+GC_I=B(C_I+K),
\end{equation}
and after collecting powers of $C_I$,
\begin{equation}
C_I^2+(K+G-B)\,C_I-BK=0 .
\end{equation}
The product of the two roots is $-BK<0$, so exactly one root is positive:
\begin{equation}
C_I=\tfrac12\left[-(K+G-B)+\sqrt{(K+G-B)^2+4BK}\,\right].
\label{closed}
\end{equation}

Take $R_0=100$ and $C_I^{\rm eq}=10^{11}\ \mathrm{cm^{-3}}$, hence $K=10^{13}\ \mathrm{cm^{-3}}$, and $G=10^{12}\ \mathrm{cm^{-3}}$. Before injection $C_i=G/101=9.90\times10^{9}\ \mathrm{cm^{-3}}$. Raise $C_I$ suddenly to $20\,C_I^{\rm eq}=2\times10^{12}\ \mathrm{cm^{-3}}$ and close the region. In units of $10^{12}\ \mathrm{cm^{-3}}$, $B=2.0099$ and $K+G-B=8.9901$, so
\begin{equation}
C_I=\tfrac12\left[-8.9901+\sqrt{80.822+80.396}\right]=1.854 .
\end{equation}
The supersaturation settles at 18.5 instead of 20. With ten times as much gold it settles at 11.0. Integrating the reaction kinetics from the same starting points reproduces both values to within one part in $10^5$. This is the cost of a first partial conversion. Removing the gold altogether converts every substitutional atom, and the self-interstitials this takes must be supplied while the removal proceeds.

When kick-out is balanced and the total gold is fixed, a self-interstitial supersaturation $S$ lowers the ratio $C_s/C_i$ from $R_0$ to $R_0/S$ and raises the mobile fraction to $S/(S+R_0)$, at the cost of one self-interstitial for each gold atom released. It remains to find how much this speeds up the removal of gold from a wafer, where self-interstitials must be supplied while the removal proceeds.

Numbers in the example were calculated in double precision.
